Angular exponent of the sputter yield from a Gaussian deposited-energy ellipsoid

Premises and conventions

I want the initial rise of the sputter yield Y(θ) as the beam is tilted. The angle θ is measured from the surface normal, 0 ≤ θ < π/2, and Y counts sputtered atoms per incident ion. I work from four premises.

(1) The target is homogeneous and isotropic, and its surface is a plane. The energy distribution left by an ion then turns rigidly with the beam, so its shape parameters do not depend on θ.

(2) Averaged over many ions that enter at the same point O of the surface, the deposited energy density is a Gaussian ellipsoid. Its centre lies at distance a from O along the beam direction, its standard deviation is σ along the beam, and it is μ in each of the two directions across the beam.

(3) The Gaussian is that of an unbounded medium. I read it off at the surface plane and make no correction for the part that lies outside the target.

(4) The yield is proportional to the deposited energy density integrated over the surface plane, with a factor Λ that does not depend on θ.

Let p be the coordinate along the beam, and l and y the two coordinates across it, all counted from O. With total deposited energy E, premise (2) reads

F = E / [(2π)^(3/2) σ μ²] · exp[ −(p − a)²/(2σ²) − (l² + y²)/(2μ²) ].

The prefactor makes the integral of F over all space equal to E.

Step 1: the ellipsoid on the surface plane

I let z be the depth below the surface, x the surface coordinate along the projected beam, and y the surface coordinate perpendicular to the plane of incidence. The beam direction is (sin θ, 0, cos θ) in (x, y, z), so

p = x sin θ + z cos θ,
l = x cos θ − z sin θ.

At the surface z = 0, which leaves p = x sin θ and l = x cos θ. Premise (4) becomes

Y(θ) = Λ ∫∫ F dx dy, with F taken at p = x sin θ, l = x cos θ, and both integrals running from −∞ to ∞.

Step 2: the two integrals

The y integral is a centred Gaussian and gives √(2π) μ. For the x integral I expand the square and collect powers of x:

(x sin θ − a)²/σ² + x² cos²θ/μ² = αx² − 2βx + a²/σ²,
α = sin²θ/σ² + cos²θ/μ²,
β = a sin θ/σ².

Completing the square, αx² − 2βx = α(x − β/α)² − β²/α, so

∫ exp[−(αx² − 2βx)/2] dx = √(2π/α) · exp[β²/(2α)].

I now define

s² = σ² cos²θ + μ² sin²θ.

Putting α over a common denominator gives α = s²/(σ²μ²). The constant part of the exponent is half of

β²/α − a²/σ² = (a²/σ²) (μ² sin²θ − s²)/s² = −a² cos²θ/s²,

because μ² sin²θ − s² = −σ² cos²θ. The prefactors multiply to

E/[(2π)^(3/2) σμ²] · √(2π) μ · √(2π) σμ/s = E/[√(2π) s].

Hence

Y(θ) = Λ E / [√(2π) s] · exp[ −a² cos²θ/(2s²) ].

This is the density, at depth zero, of a one-dimensional Gaussian with mean depth a cos θ and standard deviation s. Tilting therefore does two things: it brings the mean depth closer to the surface, and it mixes the lateral width into the depth width.

Step 3: the ratio to normal incidence

At θ = 0 I have s = σ. Λ and E cancel in the ratio:

Y(θ)/Y(0) = (σ/s) · exp[ a²/(2σ²) − a² cos²θ/(2s²) ].

The expansion is shorter in the variables

t = tan²θ, k = μ²/σ², q = a²/σ².

Since s² = σ² cos²θ (1 + kt), I get σ/s = 1/[cos θ √(1 + kt)] and a² cos²θ/s² = q/(1 + kt). The difference in the exponent is (q/2)[1 − 1/(1 + kt)] = (q/2) kt/(1 + kt). With −ln cos θ = ½ ln(1 + t), the logarithm of the ratio is

ln[Y(θ)/Y(0)] = ½ ln(1 + t) − ½ ln(1 + kt) + (q/2) kt/(1 + kt).

No small-angle step has been taken so far.

Step 4: the exponent

For small t I use ln(1 + t) = t − t²/2 + O(t³) and kt/(1 + kt) = kt − k²t² + O(t³). Then

ln[Y(θ)/Y(0)] = (t/2)(1 − k + qk) + (t²/4)(−1 + k² − 2qk²) + O(t³).

The trial law cos^(−f)(θ) has the logarithm

(f/2) ln(1 + t) = f t/2 − f t²/4 + O(t³).

The two agree to first order in t for one value of f, namely f = 1 − k + qk. In the original lengths,

f = 1 + (μ²/σ²)(a²/σ² − 1).

Since t = θ² + O(θ⁴), this is agreement to order θ²: Y(θ)/Y(0) = 1 + f θ²/2 + O(θ⁴).

With f fixed, I subtract the logarithms to see which way the power law errs at next order:

ln[Y(θ)/Y(0)] − ln[cos^(−f)(θ)] = (k t²/4) [ (q − 1) − k(2q − 1) ] + O(t³).

When the bracket is positive, the surface integral starts out above the power law. When it is negative, it starts out below.

Step 5: what the formula says

If μ tends to 0 at fixed a and σ, then k tends to 0 and the ratio tends to 1/cos θ, so f = 1. The energy then lies on a line, and a depth interval dz contains a path length dz/cos θ.

If μ = σ, then s = σ at every angle. The ratio is exp[(q/2) sin²θ], and f = q = a²/σ².

For μ > 0, f exceeds 1 when a > σ and falls below 1 when a < σ. This decides how a surface recedes under a tilted beam. Let J be the ion flux through an area perpendicular to the beam, and n the atomic density of the target. The recession speed along the normal is v = J cos θ Y(θ)/n, because the same ions are spread over an area larger by 1/cos θ. Hence v(θ)/v(0) = 1 + (f − 1)θ²/2 + O(θ⁴), and a small tilt speeds up the recession when a > σ.

The value f = 5/3 requires μ²(a² − σ²) = (2/3)σ⁴. This is a condition on the shape of the ellipsoid. The masses M₁ of the ion and M₂ of the target atom do not appear in f, so within these premises a mass ratio M₂/M₁ gives an exponent once it has been translated into a/σ and μ/σ.

Towards grazing incidence, θ → π/2, s tends to μ and the ratio tends to the finite value (σ/μ) exp[a²/(2σ²)]. For f > 0 the power law diverges there, so it cannot represent the surface integral up to grazing angles.

Numerical illustration: Bi⁺ on amorphous carbon

I take a model ellipsoid for Bi⁺ on amorphous carbon with assumed parameters a = 6 nm, σ = 3.5 nm and μ = 2 nm. The numbers below belong to this model.

The shape ratios are

k = μ²/σ² = 0.327,
q = a²/σ² = 2.94,

and the exponent is

f = 1 + k(q − 1) = 1.63,

slightly below 5/3. The bracket of Step 4, (q − 1) − k(2q − 1), equals 0.346. It is positive, so the surface integral starts out above the power law.

At θ = 30° the depth width is s = 3.19 nm, and the mean depth a cos θ is 5.20 nm. The full ratio from Step 3 is

Y(θ)/Y(0) = 1.267,

and the power law gives cos^(−f)(θ) = 1.265. The two differ by less than one percent, with the surface integral on the upper side.

At θ = 60° the full ratio is 2.94, and the power law gives 3.10. The order has reversed, and the power law now overestimates the yield of the model. Its grazing limit, (σ/μ) exp[a²/(2σ²)], is 7.61.